\section*{Thermopower of grains and boundaries in series}

\section{Two slabs and an open circuit}

Put a grain g and a boundary layer b in series and hold the outer faces at slightly different temperatures. No electric current can flow. Let the two have equal thermal resistances, but let the boundary have 99 times the electrical resistance of the grain. What thermopower does the pair show?

I count drops from left to right: $D=T_{\rm left}-T_{\rm right}$, and $V$ is the corresponding drop of electrochemical voltage, which is what a voltmeter reads. The elementary charge is $e>0$. In a uniform piece the electric current density $I$ obeys
\begin{equation}
 I=\sigma\left(\mathcal E-S\frac{dT}{dx}\right),
 \label{local}
\end{equation}
where $\mathcal E$ is minus the gradient of the electrochemical voltage, $\sigma$ the conductivity and $S$ the Seebeck coefficient. At $I=0$, $\mathcal E=S\,dT/dx$. Integrating across the piece gives $V=S(T_{\rm right}-T_{\rm left})=-SD$, so that $S=-V/D$.

The same heat current crosses both slabs, and their thermal resistances are equal, so each takes $D/2$. Hence
\begin{equation}
 V=-S_g\frac D2-S_b\frac D2,\qquad
 S_{\rm eff}=-\frac VD=\frac{S_g+S_b}{2}.
\end{equation}
The factor 99 has not appeared. Electrical resistance turns a current into a voltage, and here there is no current. Weighting by resistance would have given $(S_g+99S_b)/100$, almost the boundary value.

\section{Any number of elements}

Now let element $i$ have electrical resistance $R_i$, thermal resistance $W_i$ at zero electric current, and Seebeck coefficient $S_i$. Both resistances refer to unit area. Integrating (\ref{local}) over the element gives the first law below. The second adds the heat carried by the current to ordinary conduction:
\begin{align}
 V_i&=R_iI-S_iD_i, \label{v}\\
 Q&=TS_iI+\frac{D_i}{W_i}. \label{q}
\end{align}
The Peltier coefficient has been written as $TS_i$, which is Kelvin's relation without a magnetic field. I keep first order in the driving forces. Joule heat, of order $I^2$, then drops out, and without sideways losses the heat current $Q$ is common to the chain, as $I$ is.

At $I=0$, (\ref{v}) gives $V=-\sum_iS_iD_i$, and (\ref{q}) gives $D_i=W_iQ$. Therefore
\begin{equation}
 \boxed{S_{\rm eff}=\frac{\sum_iS_iD_i}{\sum_iD_i}
 =\frac{\sum_iS_iW_i}{\sum_iW_i}}
 \label{main}
\end{equation}
The first equality needs zero current in each element. The second also needs a common heat current. If heat leaks sideways, the first survives but the drops must be found from the new heat problem.

Elements may be grouped. A group b with $W_b=\sum_{i\in b}W_i$ and $S_bW_b=\sum_{i\in b}S_iW_i$ leaves both sums in (\ref{main}) unchanged. For a continuous profile, $W_i$ becomes $dx/\kappa$, with $\kappa$ the thermal conductivity.

Branches in parallel behave differently, because currents can circulate among them even when the total vanishes. They share $V$ and $D$. Let $R_i$ here mean the whole resistance of branch $i$, not that of unit area, so that (\ref{v}) gives the branch current $(V+S_iD)/R_i$. Zero total current then requires $\sum_i(V+S_iD)/R_i=0$. Thus $S_{\rm par}=\sum_i(S_i/R_i)/\sum_i(1/R_i)$: electrical conductance is the weight there.

\section{The same chain driven by a current}

If current is driven with both ends at the same temperature, do the electrical resistances return? From (\ref{q}),
\begin{equation}
 D_i=W_i(Q-TS_iI).
 \label{drop}
\end{equation}
Setting $\sum_iD_i=0$ gives
\begin{equation}
 Q=TI\,\frac{\sum_iS_iW_i}{\sum_iW_i}=TS_{\rm eff}I .
\end{equation}
The heat carried per unit charge contains the same average, as Kelvin's relation for the whole chain requires. The individual drops need not vanish. Insert $Q$ into (\ref{drop}), then into (\ref{v}), and sum:
\begin{align}
 \frac VI&=\sum_iR_i-T\sum_iS_iW_i(S_{\rm eff}-S_i)\nonumber\\
 &=\sum_iR_i+T\left(\sum_iW_iS_i^2-S_{\rm eff}^2\sum_iW_i\right)\nonumber\\
 &=\sum_iR_i+T\sum_iW_i(S_i-S_{\rm eff})^2 .
 \label{excess}
\end{align}
The second line uses $\sum_iS_iW_i=S_{\rm eff}\sum_iW_i$, and so does the third when its square is expanded. Peltier heating and cooling at the internal junctions set up temperature differences whose voltages add to the resistance. If all $S_i$ are equal, the addition vanishes.

\section{When resistance weights agree}

For two elements let $f_b=W_b/(W_g+W_b)$ and $r_b=R_b/(R_g+R_b)$. The correct average is $S_g+f_b(S_b-S_g)$, and the resistance-weighted one is $S_g+r_b(S_b-S_g)$. Their difference is
\begin{equation}
 S_R-S_{\rm eff}=(S_b-S_g)(r_b-f_b).
 \label{error}
\end{equation}
It vanishes if the thermopowers are equal or if $r_b=f_b$. In a longer chain, agreement for arbitrary $S_i$ requires each pair of weights to match, which means a common ratio $W_i/R_i$.

Metals supply such a case if electrons carry all the heat and every element has the same Lorenz number $\mathcal L$. Then $\kappa_i=\mathcal L\sigma_iT$, and an element of length $l_i$ has $W_i/R_i=(l_i/\kappa_i)/(l_i/\sigma_i)=1/(\mathcal LT)$. In a lightly doped semiconductor the lattice carries most of the heat. A barrier can then stop electrons while hardly disturbing the heat current.

\section{A depleted grain boundary}

To obtain $S_b$ rather than choose it, take n-type grains with carrier density $n$ and a boundary core at $x=0$ that has trapped electrons. On each side a layer of width $w$ is depleted, leaving donor charge density $en$. In Gaussian units the electron's potential energy $\varphi$ obeys
\begin{equation}
 \frac{d^2\varphi}{dx^2}=\frac{4\pi e^2n}{\epsilon},
 \qquad \varphi=\frac{d\varphi}{dx}=0\quad\hbox{at }|x|=w,
\end{equation}
with dielectric constant $\epsilon$. Two integrations give
\begin{equation}
 \varphi(x)=\varphi_b\left(1-\frac{|x|}{w}\right)^2,
 \qquad w^2=\frac{\epsilon\varphi_b}{2\pi e^2n}.
 \label{barrier}
\end{equation}
For SI evaluation, $e^2$ here becomes $e^2/(4\pi\varepsilon_0)$.

The Seebeck coefficient is the mean energy carried, measured from the chemical potential $\mu$, divided by $-eT$. Let $E$ be the energy above the local band edge. For a parabolic band with a constant mean free path, velocity squared, scattering time and density of states scale as $E$, $E^{-1/2}$ and $E^{1/2}$. Their product is $E$, so nondegenerate electrons contribute with weight $Ee^{-E/kT}$ and
\begin{equation}
 \langle E\rangle=\frac{\int_0^\infty E^2e^{-E/kT}dE}
 {\int_0^\infty Ee^{-E/kT}dE}
 =\frac{2(kT)^3}{(kT)^2}=2kT .
\end{equation}
In the grain interior the band edge lies $kT\ln(N_c/n)$ above $\mu$, where $N_c=2(mkT/2\pi\hbar^2)^{3/2}$ and $m$ is the effective mass. In the barrier it lies higher by $\varphi$. Thus
\begin{equation}
 S(x)=S_g-\frac{\varphi(x)}{eT},\qquad
 S_g=-\frac ke\left(2+\ln\frac{N_c}{n}\right).
 \label{slocal}
\end{equation}

At the core I treat electrons as emitted over the top. The number of transverse modes open at energy $E$ above the top is proportional to $E$, so the constant 2 is unchanged. The one-way particle flux is $n_{\rm core}v_R$, with $n_{\rm core}=ne^{-\varphi_b/kT}$ and $v_R=\sqrt{kT/2\pi m}$. A small voltage drop $V$ makes the opposing fluxes differ by the fraction $eV/kT$, so
\begin{equation}
 I=\frac{e^2n_{\rm core}v_R}{kT}V,\qquad
 R_{\rm core}=\frac{kT}{e^2n_{\rm core}v_R}.
\end{equation}

Let the core have thermal resistance $r$ and negligible width, and let the lattice conductivity $\kappa$ be uniform elsewhere. One period has length $L>2w$. The two depletion layers contribute
\begin{equation}
 2\int_0^w\varphi_b\left(1-\frac xw\right)^2\frac{dx}{\kappa}
 =\frac{2w\varphi_b}{3\kappa}
\end{equation}
to the thermally weighted barrier energy. The core adds $\varphi_br$, and the total thermal resistance is $L/\kappa+r$. Equation (\ref{main}) becomes
\begin{equation}
 S_{\rm eff}=S_g-\frac{\varphi_b}{eT}\,
 \frac{2w/3+\kappa r}{L+\kappa r}.
 \label{film}
\end{equation}
For $L\to\infty$ the boundary disappears from the average. For $\kappa r\gg L$ nearly all the temperature drop is at the core, and $S_{\rm eff}$ tends to $S_g-\varphi_b/eT$.

\section{Numbers for a zinc oxide film}

Take a free-standing polycrystalline ZnO film at 300 K, with heat flowing along it. The rough parameters are $L=200$ nm, $n=5\times10^{17}$ cm$^{-3}$, $\varphi_b=0.15$ eV, $m=0.28$ electron masses and $\epsilon=8.5$. The grain mobility is $\mu_e=50$ cm$^2$/Vs, $\kappa=10$ W/mK and $r=2\times10^{-9}$ m$^2$K/W.

Equation (\ref{barrier}) gives $w=16.8$ nm, and $N_c=3.72\times10^{18}$ cm$^{-3}$. Hence $S_g=-345$ $\mu$V/K. At the barrier top the term $\varphi_b/eT$ adds 500 $\mu$V/K in magnitude. With $2w/3=11.2$ nm and $\kappa r=20$ nm,
\begin{equation}
 S_{\rm eff}=-345-500\,\frac{11.2+20}{200+20}
 =-416\ \mu{\rm V/K}.
\end{equation}

As a two-element chain, the boundary comprises both depletion layers and the core. Its share of the temperature drop is $(33.6+20)/220=24.4\%$, and its own thermopower is $-345-500(31.2/53.6)=-636$ $\mu$V/K. The average $-345-0.244(636-345)$ again gives $-416$ $\mu$V/K.

The electrical shares are quite different. With $\sigma=en\mu_e$, the undepleted interior has resistance $(L-2w)/\sigma=4.15\times10^{-6}$ $\Omega$cm$^2$. The depletion layers have
\begin{equation}
 R_{\rm dep}=\frac{2w}{\sigma}\int_0^1e^{\beta s^2}ds
 =2.70\times10^{-5}\ \Omega{\rm cm}^2,\qquad
 \beta=\frac{\varphi_b}{kT},
\end{equation}
by numerical quadrature, and the core has $2.10\times10^{-5}$ $\Omega$cm$^2$. The boundary therefore holds 92\% of the resistance. Weighting the local $S(x)$ by resistance, again by quadrature, would give $-754$ $\mu$V/K, about 1.8 times the correct magnitude. If $S_b=-636$ $\mu$V/K is kept and resistance weights are used for the two lumps alone, the result is $-613$ $\mu$V/K. The two wrong values differ because the first also misweights the inside of the boundary.

Compared with a barrier-free grain of the same length, the boundary raises the electrical resistance about tenfold but the magnitude of the thermopower by about 21\%. The internal Peltier term in (\ref{excess}) is $3\times10^{-5}$ of the resistance, so it is irrelevant here.

\section{Letting heat enter a substrate}

A supported film does not have to pass all its heat through each core. Let its thickness be $t$ and its thermal conductance to the substrate $G$ per unit area. Measure $X$ from a grain centre, and let the substrate temperature be $-gX$ plus a constant. The film's deviation $\theta$ from it obeys
\begin{equation}
 \kappa t\theta''=G\theta,\qquad
 \theta=A\sinh\frac X\lambda,\qquad
 \lambda^2=\frac{\kappa t}{G}.
\end{equation}
The odd solution follows from the symmetry of the periodic cell. At its right-hand core, $\theta$ changes from $A\sinh a$ to $-A\sinh a$, with $a=L/2\lambda$, so the core drop is $J=2A\sinh a$. It must equal $r$ times the heat current there:
\begin{equation}
 2A\sinh a=r\kappa\left(g-\frac A\lambda\cosh a\right).
\end{equation}
Solving for $A$ and dividing $J$ by the total drop $gL$,
\begin{equation}
 \frac{J}{gL}=\frac{\kappa r/L}
 {1+(\kappa r/2\lambda)\coth a}.
 \label{share}
\end{equation}
For weak contact, $\lambda\to\infty$ and $\coth a\to2\lambda/L$. This restores the free-standing share $\kappa r/(L+\kappa r)$. For $\lambda\to0$ the share tends to $2\lambda/L$ and vanishes: the substrate imposes a uniform gradient, and length becomes the weight. Equation (\ref{film}) with $r=0$ then applies and gives $-373$ $\mu$V/K.

For a 100 nm film on glass, I take a contact conductance of $10^8$ W/m$^2$K and a glass conductivity $\kappa_s=1.1$ W/mK. A temperature ripple of period $L$ decays into the glass as $e^{-2\pi z/L}$, which gives the glass a conductance $2\pi\kappa_s/L$. In series with the contact this makes $G=2.6\times10^7$ W/m$^2$K and $\lambda=197$ nm. With this single value of $G$ used for the whole temperature profile, the core share falls from 9.09\% to 9.02\%. Integrating $S$ over the new temperature profile leaves $S_{\rm eff}$ at $-416$ $\mu$V/K. The healing length is about a full period, too long for much heat to bypass a core. The ratio $Gt/\kappa=0.26$ makes the neglect of temperature variation through the film a fair approximation, not a sharp one.

\section{What the barrier model leaves out}

One correction comes from assigning electrons the lattice temperature at the core. If they exchange energy in a rough time $\tau=0.1$ ps, their cooling length is $\ell=\sqrt{\mu_ekT\tau/e}=3.6$ nm. For uniform electron density, $T_e''=(T_e-T_{\rm lattice})/\ell^2$ spreads a unit lattice step into the gradient $e^{-|x|/\ell}/2\ell$. Averaging $\varphi$ over that gradient would make $S_{\rm eff}$ less negative by about 15 $\mu$V/K. But the density falls steeply toward the core, and this reverses the sign. Electronic heat conduction and energy exchange are both proportional to the density, so with $\nu=e^{-\varphi/kT}$ the equation becomes $(\nu T_e')'=\nu(T_e-T_{\rm lattice})/\ell^2$. Where $\nu$ is small the electrons conduct heat poorly, and their temperature drop concentrates there. Solving numerically, with the core's electronic thermal resistance included, makes $S_{\rm eff}$ more negative by about 13 $\mu$V/K. The figure depends on the rough $\tau$: it is 4 $\mu$V/K for 0.03 ps and 27 $\mu$V/K for 0.3 ps. The sign has a simple reading. Electrons that exchanged no energy with the lattice would have temperature drops set by their own thermal resistance, which here is proportional to the electrical one, and the resistance weights would return.

Two corrections alter the depletion profile:
\begin{itemize}
\item Free carriers near its edges change the first integral of Poisson's equation to $(\varphi')^2=(8\pi e^2n/\epsilon)[\varphi-kT(1-e^{-\varphi/kT})]$. Numerical integration at fixed $\varphi_b$ gives a shift of $-7$ $\mu$V/K.
\item Hydrogenic donors would have binding energy $E_d=53$ meV, and some would be neutral in the grain. At fixed $n$ their total density is $n+(2n^2/N_c)e^{E_d/kT}=1.5\times10^{18}$ cm$^{-3}$. Using it in (\ref{barrier}) narrows the barrier and shifts $S_{\rm eff}$ by $+11$ $\mu$V/K. With a Bohr radius of 1.6 nm, this density is about a third of the Mott density, roughly $4\times10^{18}$ cm$^{-3}$. The binding is then weaker than for an isolated donor, so the shift is an upper estimate.
\end{itemize}

For tunnelling through the whole barrier at energy $y\varphi_b$, the sum of the Boltzmann and semiclassical exponents is
\begin{equation}
 \beta y+\frac{4\varphi_b}{E_{00}}
 \int_{\sqrt y}^1\sqrt{s^2-y}\,ds,\qquad
 E_{00}=\hbar\sqrt{\frac{\pi e^2n}{m\epsilon}} .
\end{equation}
The integral has derivative $-\frac12\,{\rm arcosh}(1/\sqrt y)$. The minimum is thus at $y=1/\cosh^2(E_{00}/2kT)$. With $E_{00}=8.5$ meV this minimum lies only 4 meV below the top. The thermopower, however, depends on the mean energy carried, and so near the top the exponent is too small to select a narrow range of energies. Averaging over energy with the transmission found numerically from Schr\"odinger's equation puts the mean 22 meV below its value for emission over the top alone. Applied to the core's temperature share, this shifts $S_{\rm eff}$ by about $+7$ $\mu$V/K. Tunnelling also nearly halves $R_{\rm core}$, which lowers the boundary's share of the electrical resistance from 92\% to 90\%.

Fermi statistics in the grain, evaluated with the full Fermi integrals, give $-2$ $\mu$V/K. Depleted side walls parallel to the current, weighted by conductance as in the parallel formula, give $-3$ $\mu$V/K. Electrons conduct little heat: the variance of $E/kT$ under the weight above is $6-4=2$, so their conductivity is $2(k/e)^2\sigma T=1.8\times10^{-3}$ W/mK, against 10 W/mK for the lattice.

The mean free path, 1.9 nm, is well below $w$ but comparable with the distance $wkT/2\varphi_b\approx1.4$ nm over which the barrier first falls by about $kT$. Adding diffusion and emission resistances is therefore an interpolation. It affects the electrical shares quoted above, while $R_{\rm core}$ is absent from (\ref{film}). The mean free path is also shorter than the thermal wavelength $h/\sqrt{2\pi mkT}=8.1$ nm, and its product with the wavenumber at energy $kT$ is only 0.8, so at this mobility the Boltzmann treatment behind (\ref{slocal}) is at the edge of its validity. It is comparable, too, with the distances tunnelled through (2.6 nm at 22 meV below the top), so the figures from coherent transmission are estimates.

\section{Reading the result beside a real film}

The chosen density describes lightly doped ZnO, not the heavily doped transparent electrodes near $10^{20}$ cm$^{-3}$ and above, where nondegenerate statistics fail. The value of $\kappa$ is deliberately below that of a good bulk crystal, roughly 50 W/mK. The result is sensitive to the rough input $r$: setting it to zero gives $-373$ $\mu$V/K, while doubling it gives $-345-500(51.2/240)=-452$ $\mu$V/K, with all else fixed. Real films also break the assumption of a single uniform chain. Current can select low barriers while heat spreads through many grains, and (\ref{film}) does not size that effect. Phonon drag and mass anisotropy are likewise outside the estimate. So is the choice of scattering law: a scattering time independent of energy would replace the 2 in $S_g$ by $5/2$ and make $S_g$ more negative by 43 $\mu$V/K, and ionized-impurity scattering, with a time growing as $E^{3/2}$, would replace it by 4 and move $S_g$ by 172 $\mu$V/K in the same direction. The calculated thermopower is thus a model value, uncertain by tens of $\mu$V/K from $r$ alone. The gap between the two weightings, about 340 $\mu$V/K, or 300 $\mu$V/K with tunnelling included, is larger than any correction sized here.
